# Negative differential mobility does not guarantee negative static conductance: a numerical check

```python
"""
Result under test: a one-dimensional, diffusionless electron sample with a
fixed cathode field has dV/dJ > 0 even where its differential mobility is
negative. Finite frequency, a moving cathode field, or strong diffusion can
give a negative resistance.

F: field magnitude; J: current density; V: voltage; N: donor density;
v(F): drift velocity; eps: permittivity; L: length; D: diffusion constant.
G = dF/dJ at fixed cathode field; H = dF/d(cathode field) at fixed J.
All internal quantities are in SI units. Material parameters are rough,
typical values for a GaN-like layer, not a fit to measurements.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid, simpson
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import lambertw

q = sc.e
kappa = 9.0
eps = kappa * sc.epsilon_0
L = 3000e-9
N = 2e22
F_cathode = 250e5
mobility = 0.1
v_sat = 1.5e5
F_scale = 200e5
x = np.linspace(0.0, L, 2001)


def velocity(F):
    r = F / F_scale
    return (mobility * F + v_sat * r**7) / (1 + 6 * r**0.8 + r**7)


def mobility_slope(F):
    """Differential mobility dv/dF, by complex-step differentiation."""
    step = 1e-6
    return np.imag(velocity(F + 1j * step)) / step


def profiles(J, cathode, ripple=0.0):
    """Nonlinear steady field profiles, one column for each current."""
    J = np.atleast_1d(np.asarray(J, dtype=float))
    F = np.empty((x.size, J.size))
    F[0] = cathode
    h = x[1] - x[0]

    def rhs(s, f):
        donors = N * (1 + ripple * np.sin(6 * np.pi * s / L))
        return J / (eps * velocity(f)) - q * donors / eps

    for i in range(x.size - 1):
        a = rhs(x[i], F[i])
        b = rhs(x[i] + h / 2, F[i] + h * a / 2)
        c = rhs(x[i] + h / 2, F[i] + h * b / 2)
        d = rhs(x[i] + h, F[i] + h * c)
        F[i + 1] = F[i] + h * (a + 2 * b + 2 * c + d) / 6
    return F


def voltage(J, cathode, ripple=0.0):
    return simpson(profiles(J, cathode, ripple), x=x, axis=0)


def response_integrals(J, ripple=0.0):
    """Integrals of G and H from the integrating-factor solution."""
    F = profiles(J, F_cathode, ripple)[:, 0]
    v = velocity(F)
    exponent = cumulative_trapezoid(
        J * mobility_slope(F) / (eps * v**2), x, initial=0)
    H = np.exp(-exponent)
    G = H * cumulative_trapezoid(1 / (eps * v * H), x, initial=0)
    assert np.all(G[1:] > 0)
    return simpson(G, x=x), simpson(H, x=x)


v0 = velocity(F_cathode)
slope0 = mobility_slope(F_cathode)
J0 = q * N * v0
omega_c = q * N * slope0 / eps
theta = -omega_c * L / v0
F_peak = brentq(mobility_slope, 100e5, 250e5)
assert slope0 < 0

# Differential resistance: integral formula against full nonlinear solutions.
relative_step = 1e-5
pair = np.array([1 - relative_step, 1 + relative_step])
for ripple in (0.0, 0.3):
    for ratio in (0.7, 1.0, 1.05):
        J = ratio * J0
        Vpair = voltage(J * pair, F_cathode, ripple)
        R_difference = (Vpair[1] - Vpair[0]) / (2 * relative_step * J)
        R_integral = response_integrals(J, ripple)[0]
        assert R_difference > 0
        assert abs(R_difference / R_integral - 1) < 3e-4

# Ordering of whole profiles over a wide current range.
J_scan = J0 * np.linspace(0.5, 1.07, 39)
F_scan = profiles(J_scan, F_cathode)
assert np.all(F_scan > 0)
assert np.all(np.diff(F_scan, axis=1)[1:] > 0)

# Above J0 every point has negative differential mobility, yet voltage rises
# with current.
ratios = np.array([0.7, 0.9, 1.0, 1.02, 1.05])
J_table = J0 * ratios
F_table = profiles(J_table, F_cathode)
V_table = simpson(F_table, x=x, axis=0)
R_table = np.array([response_integrals(J)[0] for J in J_table])
J_naive = q * N * velocity(V_table / L)
assert np.all(mobility_slope(F_table[:, 3:]) < 0)
assert np.all(np.diff(V_table) > 0)
assert np.all(np.diff(J_naive[2:]) < 0)

# A current-dependent cathode field can reverse the sign.
R0, H0 = response_integrals(J0)
critical_slope = -R0 / H0
for factor in (-0.5, 0.5, 1.5):
    cathode_slope = factor * critical_slope
    J_pair = J0 * pair
    Vpair = voltage(J_pair, F_cathode + cathode_slope * (J_pair - J0))
    R_difference = (Vpair[1] - Vpair[0]) / (2 * relative_step * J0)
    R_formula = R0 + cathode_slope * H0
    assert abs(R_difference - R_formula) < 3e-4 * R0
    assert (R_difference > 0) == (factor < 1)

neutral_fields = np.array([
    brentq(lambda F: q * N * velocity(F) - J, 220e5, 290e5, xtol=1e-6)
    for J in J0 * pair])
Vpair = voltage(J0 * pair, neutral_fields)
R_neutral = (Vpair[1] - Vpair[0]) / (2 * relative_step * J0)
R_uniform_rule = L / (q * N * slope0)
assert R_neutral < 0
assert abs(R_neutral / R_uniform_rule - 1) < 1e-3


def impedance(omega):
    s = (omega_c + 1j * omega) * L / v0
    return L**2 / (eps * v0) * (np.exp(-s) + s - 1) / s**2


assert abs(impedance(0).real / R0 - 1) < 2e-5
omega_grid = np.linspace(0.01, 12, 2400) * v0 / L
Z_grid = impedance(omega_grid)
best = np.argmin(Z_grid.real)
omega_best = omega_grid[best]
Z_best = Z_grid[best]
changes = np.flatnonzero(np.diff(np.sign(Z_grid.real)))
band = [brentq(lambda w: impedance(w).real,
               omega_grid[i], omega_grid[i + 1]) for i in changes[:2]]
assert Z_best.real < 0 and band[0] < omega_best < band[1]


def simulated_impedance(omega):
    """Follow injected charge planes under a small oscillating current."""
    samples = 400
    dt = 2 * np.pi / omega / samples
    settling = int(np.ceil(1.3 * L / v0 / dt))
    amplitude = 1e-4 * J0
    X, F = np.array([0.0]), np.array([F_cathode])
    fourier = 0j

    def rates(t, field):
        v = velocity(field)
        current = J0 + amplitude * np.cos(omega * t)
        return v, (current - q * N * v) / eps

    for m in range(settling + samples):
        t = m * dt
        xa, fa = rates(t, F)
        xb, fb = rates(t + dt / 2, F + dt * fa / 2)
        xc, fc = rates(t + dt / 2, F + dt * fb / 2)
        xd, fd = rates(t + dt, F + dt * fc)
        X = X + dt * (xa + 2 * xb + 2 * xc + xd) / 6
        F = F + dt * (fa + 2 * fb + 2 * fc + fd) / 6
        X = np.concatenate(([0.0], X))
        F = np.concatenate(([F_cathode], F))
        if m >= settling:
            inside = X < L
            xs = np.append(X[inside], L)
            fs = np.append(F[inside], np.interp(L, X, F))
            V = np.sum(np.diff(xs) * (fs[1:] + fs[:-1]) / 2)
            fourier += V * np.exp(-1j * omega * (t + dt))
    return 2 * fourier / (samples * amplitude)


Z_simulated = simulated_impedance(omega_best)
assert abs(Z_simulated / Z_best - 1) < 3e-3

# Constant-voltage stability: root formula against a transport step matrix.
root = -1 - lambertw(-np.exp(-1), 1)
growth = -omega_c - root.real * v0 / L
cells = 400
dt = L / v0 / cells
shift = np.diag(np.full(cells - 1, np.exp(-omega_c * dt)), -1)
weights = np.ones(cells)
weights[-1] = 0.5
step_matrix = shift - np.outer(np.ones(cells),
                               weights @ shift) / weights.sum()
largest = np.max(np.abs(np.linalg.eigvals(step_matrix)))
growth_simulated = np.log(largest) / dt
assert growth > 0
assert abs(growth_simulated / growth - 1) < 3e-3


def diffusive_resistance(D):
    """Uniform state, fixed cathode field, neutral anode: exponentials."""
    k2, k1 = sorted(np.roots([D, -v0, -omega_c]).astype(complex),
                    key=lambda k: k.real, reverse=True)
    g = 1 / (eps * omega_c)
    A, B = np.linalg.solve(
        np.array([[1, np.exp(-k2 * L)], [k1 * np.exp(k1 * L), k2]]),
        np.array([-g, 0]))
    result = (g * L + A * (np.exp(k1 * L) - 1) / k1
              + B * (1 - np.exp(-k2 * L)) / k2)
    return result.real


def diffusive_resistance_grid(D):
    """The same boundary-value problem by finite differences."""
    M = 6000
    h = L / M
    upper = D / h**2 - v0 / (2 * h)
    lower = D / h**2 + v0 / (2 * h)
    bands = np.zeros((3, M))
    bands[0, 1:] = upper
    bands[1] = -2 * D / h**2 - omega_c
    bands[2, :-1] = lower
    bands[2, -2] = lower + upper
    G = solve_banded((1, 1), bands, np.full(M, -1 / eps))
    return h * (G.sum() - G[-1] / 2)


D_typical = 50e-4
D_limit = v0**2 / (4 * abs(omega_c))
D_large = 2 * D_limit
for D in (D_typical, D_large):
    assert abs(diffusive_resistance(D)
               / diffusive_resistance_grid(D) - 1) < 2e-3
for fraction in (0.1, 0.3, 0.5, 0.7, 0.9):
    assert diffusive_resistance_grid(fraction * D_limit) > 0
R_diffusive = diffusive_resistance(D_typical)
R_large = diffusive_resistance(D_large)
assert R_diffusive > 0 and R_large < 0

# Rough scales for effects outside the model. The tunnelling exponent is that
# of two symmetric bands, each with the mass given; if that mass is instead the
# reduced mass of the two bands, the exponent is larger by sqrt(2).
breakdown_field = 3e8
heat_capacity = 3e6
velocity_loss_per_K = 1e-3
relaxation_time = 0.3e-12
temperature = 300.0
band_mass = 0.2 * sc.m_e
reduced_mass = 0.18 * sc.m_e
gap = 3.4 * q
F_max = F_table.max()
heating_ns = J0 * F_cathode / heat_capacity * 1e-9
Nc = 2 * (2 * np.pi * band_mass * sc.k * temperature / sc.h**2)**1.5
tunnel_exponent = (np.pi * np.sqrt(reduced_mass) * gap**1.5
                   / (2 * np.sqrt(2) * sc.hbar * q * F_max))
bohr = sc.physical_constants["Bohr radius"][0]
R_atomic_unit = sc.hbar * bohr**2 / q**2

print(f"length: {L*1e9:.0f} nm; donors: {N/1e6:.2e} cm^-3")
print(f"relative permittivity: {kappa:.1f}")
print(f"low-field mobility: {mobility*1e4:.0f} cm2/Vs")
print(f"saturation velocity: {v_sat*100:.2e} cm/s")
print(f"velocity-law field scale: {F_scale/1e5:.0f} kV/cm")
print("velocity-law constants: factor 6, powers 0.8 and 7")
print(f"cathode field: {F_cathode/1e5:.0f} kV/cm")
print(f"peak-velocity field: {F_peak/1e5:.1f} kV/cm")
print(f"peak velocity: {velocity(F_peak)*100:.3e} cm/s")
print(f"velocity at cathode: {v0*100:.3e} cm/s")
print(f"differential mobility at cathode: {slope0*1e4:.2f} cm2/Vs")
print(f"uniform-state current J0: {J0*1e-7:.3f} kA/cm2")
print("J/J0 | J kA/cm2 | V volt | anode kV/cm | dV/dJ mohm cm2 | naive J")
for i, ratio in enumerate(ratios):
    print(f"{ratio:.2f} | {J_table[i]*1e-7:.3f} | {V_table[i]:.3f} | "
          f"{F_table[-1,i]/1e5:.2f} | {R_table[i]*1e7:.4f} | "
          f"{J_naive[i]*1e-7:.3f}")
print(f"fixed-cathode resistance at J0: {R0*1e7:.4f} mohm cm2")
print(f"same resistance: {R0/R_atomic_unit:.4e} atomic units")
print(f"uniform-rule resistance: {R_uniform_rule*1e7:.4f} mohm cm2")
print(f"critical cathode slope: {critical_slope*100:.4f} ohm cm")
print(f"neutral-cathode slope: {100/(q*N*slope0):.4f} ohm cm")
print(f"space-charge growth exponent: {theta:.4f}")
print(f"instability threshold exponent: {root.real:.4f}")
print(f"constant-voltage growth rate: {growth/1e9:.3f} ns^-1")
print(f"growth rate from time steps: {growth_simulated/1e9:.3f} ns^-1")
print(f"first negative-resistance band: {band[0]/(2e9*np.pi):.2f} to "
      f"{band[1]/(2e9*np.pi):.2f} GHz")
print(f"lowest-resistance frequency: {omega_best/(2e9*np.pi):.2f} GHz")
print(f"Re Z there: {Z_best.real*1e7:.4f} mohm cm2")
print(f"Re Z from simulation: {Z_simulated.real*1e7:.4f} mohm cm2")
print(f"rough diffusion constant: {D_typical*1e4:.0f} cm2/s")
print(f"resistance with it: {R_diffusive*1e7:.4f} mohm cm2")
print(f"change by diffusion: {100*(R_diffusive/R0-1):.2f} percent")
print(f"diffusion positivity bound: {D_limit*1e4:.1f} cm2/s")
print(f"large-diffusion test: {D_large*1e4:.1f} cm2/s")
print(f"resistance in that test: {R_large*1e7:.4f} mohm cm2")
print(f"rough breakdown field: {breakdown_field/1e8:.1f} MV/cm")
print(f"largest table field / breakdown: {F_max/breakdown_field:.3f}")
print(f"rough gap: {gap/q:.1f} eV; tunnel mass: "
      f"{reduced_mass/sc.m_e:.2f} electron masses")
print(f"interband tunnelling exponent: {tunnel_exponent:.1f}")
print(f"rough heat capacity: {heat_capacity/1e6:.1f} J/cm3K")
print(f"adiabatic heating at J0: {heating_ns:.2f} K in 1 ns")
print(f"rough velocity loss: {100*velocity_loss_per_K:.1f} percent/K")
print(f"velocity loss in 1 ns: "
      f"{100*velocity_loss_per_K*heating_ns:.2f} percent")
print(f"rough velocity response time: {relaxation_time*1e12:.1f} ps")
print(f"response distance: {v0*relaxation_time*1e9:.1f} nm")
print(f"omega times response time: {omega_best*relaxation_time:.3f}")
print(f"temperature: {temperature:.0f} K; band mass: "
      f"{band_mass/sc.m_e:.2f} electron masses")
print(f"donors / band density of states: {N/Nc:.4f}")
print("no test failed")
```

Printed output:

```
length: 3000 nm; donors: 2.00e+16 cm^-3
relative permittivity: 9.0
low-field mobility: 1000 cm2/Vs
saturation velocity: 1.50e+07 cm/s
velocity-law field scale: 200 kV/cm
velocity-law constants: factor 6, powers 0.8 and 7
cathode field: 250 kV/cm
peak-velocity field: 194.4 kV/cm
peak velocity: 2.690e+07 cm/s
velocity at cathode: 2.485e+07 cm/s
differential mobility at cathode: -68.37 cm2/Vs
uniform-state current J0: 79.614 kA/cm2
J/J0 | J kA/cm2 | V volt | anode kV/cm | dV/dJ mohm cm2 | naive J
0.70 | 55.730 | 31.895 | 54.20 | 0.8718 | 73.686
0.90 | 71.652 | 50.408 | 108.44 | 1.6271 | 84.823
1.00 | 79.614 | 75.000 | 250.00 | 9.6238 | 79.614
1.02 | 81.206 | 97.331 | 546.00 | 14.0761 | 62.454
1.05 | 83.594 | 124.556 | 759.82 | 9.4051 | 52.365
fixed-cathode resistance at J0: 9.6238 mohm cm2
same resistance: 8.3654e+10 atomic units
uniform-rule resistance: -1.3694 mohm cm2
critical cathode slope: -3.9959 ohm cm
neutral-cathode slope: -4.5645 ohm cm
space-charge growth exponent: 3.3196
instability threshold exponent: 2.0888
constant-voltage growth rate: 101.931 ns^-1
growth rate from time steps: 101.929 ns^-1
first negative-resistance band: 37.85 to 93.24 GHz
lowest-resistance frequency: 61.40 GHz
Re Z there: -3.9737 mohm cm2
Re Z from simulation: -3.9738 mohm cm2
rough diffusion constant: 50 cm2/s
resistance with it: 10.2638 mohm cm2
change by diffusion: 6.65 percent
diffusion positivity bound: 561.3 cm2/s
large-diffusion test: 1122.7 cm2/s
resistance in that test: -11.5405 mohm cm2
rough breakdown field: 3.0 MV/cm
largest table field / breakdown: 0.253
rough gap: 3.4 eV; tunnel mass: 0.18 electron masses
interband tunnelling exponent: 140.9
rough heat capacity: 3.0 J/cm3K
adiabatic heating at J0: 6.63 K in 1 ns
rough velocity loss: 0.1 percent/K
velocity loss in 1 ns: 0.66 percent
rough velocity response time: 0.3 ps
response distance: 74.5 nm
omega times response time: 0.116
temperature: 300 K; band mass: 0.20 electron masses
donors / band density of states: 0.0089
no test failed
```
